\section*{Shifts and rearrangement of Coulomb s levels by a short-range force, part 1}

(Sections cited here and not found follow in the second part.)

\section{Short-range wells in a Coulomb field: level shifts and level rearrangement}

\subsection{What dimensions fix}

Two opposite unit charges of reduced mass $m$ that also feel a force of range $R$ have two lengths at their disposal: the Bohr radius $a_B=4\pi\varepsilon_0\hbar^2/me^2$ and $R\ll a_B$. Between the two scales, $R\ll r\ll a_B$, the Coulomb energy and the binding energy of an atomic level are both small against $\hbar^2/mr^2$, so the reduced $s$-wave function $u(r)$ is nearly a straight line. A straight line of arbitrary normalization has one parameter, its intercept: $u\propto 1-r/a$. Whatever the short-range force is, the atomic levels can feel it, to leading order in $R/a_B$, only through this scattering length $a$, and every $s$ level with $|E|\ll\hbar^2/mR^2$ has the form
\begin{equation}
E=\frac{\hbar^2}{ma_B^2}\,F_n\!\left(\frac{a}{a_B}\right).
\end{equation}
For small $a$ the shift is linear in $a$ and proportional to the density at the origin. The product $(\hbar^2/m)\,a\,|\psi_n(0)|^2$ has the dimensions energy$\,\times\,$length$^2\times\,$length$\,\times\,$length$^{-3}$, an energy, so only a pure number is left open. It turns out to be $2\pi$, which is the Deser formula. Rotational symmetry confines the effect to $s$ levels at this order, because $\psi(0)=0$ for $l>0$, and only $s$ levels are treated here.

The argument also says where the linear law ends. For a generic well $a$ is of order $R$ and the shift is small. When the well is about to hold a state of its own, $a$ passes through infinity, and $F_n$ is needed for all values of its argument. The same functions $F_n$ must then carry the spectrum from the Bohr formula at $a\to0^-$ to the Bohr formula at $a\to0^+$, with one state lost to the well on the way. This is the Zel'dovich effect, or level rearrangement. Dimensions do not exclude logarithms of $R/a_B$. They do occur, and they decide which scattering length is meant.

Units are $\hbar=m=e^2/4\pi\varepsilon_0=1$, so lengths are in (reduced) bohr and energies in (reduced) hartree. The radial equation is
\begin{equation}
u''=2\left(-\frac1r+V(r)-E\right)u,\qquad E=-\frac{1}{2\nu^2},
\label{eq:radial}
\end{equation}
with $V$ real, local, zero for $r>R$, and mild enough at the origin that a regular solution $u\sim r$ exists. A spread-out charge is included, since its difference from a point charge is such a $V$. The solvable case is $V=-V_0$ for $r<R$, added to the Coulomb term, with strength $x=R\sqrt{2V_0}$. All numbers come from the numerical check, which diagonalizes \eqref{eq:radial} in a finite-element basis that uses no Coulomb functions.

\subsection{The exact level condition}

Outside the well \eqref{eq:radial} is the Coulomb equation $\mathcal L y\equiv y''+(2/r+2E)y=0$. A pair of solutions is needed that has no singularity in $E$. For the regular one, $f=\sum_{k\ge1}b_kr^k$ with $b_1=1$, the coefficient of $r^{k-2}$ in $\mathcal Lf$ gives
\begin{equation}
k(k-1)\,b_k=-2b_{k-1}-2E\,b_{k-2},\qquad b_0=0,
\end{equation}
so $f=r-r^2+\dots$. For the irregular one write $g=-2f\ln 2r+\sum_{k\ge0}c_kr^k$. Since $(f\ln 2r)''=f''\ln 2r+2f'/r-f/r^2$ and $\mathcal Lf=0$, one has $\mathcal L[-2f\ln2r]=-4f'/r+2f/r^2$, which the power series must cancel:
\begin{equation}
k(k-1)\,c_k+2c_{k-1}+2E\,c_{k-2}=(4k-2)\,b_k .
\end{equation}
At $k=1$ this reads $2c_0=2b_1$, so $c_0=1$, and $c_1$ is free. The choice $c_1=2-4\gamma$, with $\gamma$ Euler's constant, is a convention that removes all constants from the final condition. It also fixes the definition of the scattering length below. Then
\begin{equation}
g=1-2r\,(\ln 2r+2\gamma-1)+O(r^2\ln r),\qquad g'=-2\ln2r-4\gamma+O(r\ln r).
\label{eq:gsmall}
\end{equation}
All coefficients are polynomials in $E$, and the factor $k(k-1)$ makes the series converge uniformly for bounded $r$ and $E$, so $f$ and $g$ are entire functions of $E$. The Wronskian $gf'-fg'$ is constant because $\mathcal L$ has no first derivative. As $r\to0$, $gf'\to1$ and $fg'\sim r\ln r\to0$, so it equals 1.

The decaying solution follows from an integral. With $z=2r/\nu$ the Coulomb equation becomes $u_{zz}=(\tfrac14-\nu/z)u$. Setting $u=ze^{-z/2}y$ gives $u_{zz}=e^{-z/2}[zy''+(2-z)y'-y+zy/4]$, hence $zy''+(2-z)y'-(1-\nu)y=0$. Take
\begin{equation}
y(z)=\int_0^\infty e^{-zt}p(t)\,dt,\qquad p=t^{-\nu}(1+t)^{\nu},\qquad 0<\nu<1 .
\end{equation}
The left side of the equation for $y$ is $\int e^{-zt}p\,[z(t^2+t)-2t-(1-\nu)]\,dt$. Because $ze^{-zt}=-\partial_te^{-zt}$, the first term integrates by parts to $\int e^{-zt}\,\partial_t[t^{1-\nu}(1+t)^{1+\nu}]\,dt$, with no boundary term for $\nu<1$. The derivative is $p\,[(1-\nu)(1+t)+(1+\nu)t]=p\,[(1-\nu)+2t]$, which cancels the rest. So $w=ze^{-z/2}y$ is a solution, and it decays. It equals $\Gamma(1-\nu)W_{\nu,1/2}(z)$ in Whittaker's notation.

For small $z$ split $p=1+\nu/(1+t)+q(t)$, where $q=O(t^{-2})$ is integrable. The first piece gives $1/z$. The second gives $\nu e^{z}\int_z^\infty e^{-s}s^{-1}ds$, and one integration by parts turns the integral into $-e^{-z}\ln z+\int_z^\infty e^{-s}\ln s\,ds=-\ln z-\gamma+o(1)$, since $\Gamma'(1)=-\gamma$. The third tends to $C=\int_0^\infty q\,dt$. With $s=t/(1+t)$, $dt=ds/(1-s)^2$, and the antiderivative $s/(1-s)$ of $(1-s)^{-2}$, for which both boundary terms vanish,
\begin{align}
C&=\int_0^1\frac{s^{-\nu}-1-\nu(1-s)}{(1-s)^2}\,ds
=\nu\int_0^1\frac{s^{-\nu}-s}{1-s}\,ds\nonumber\\
&=\nu\int_0^1\frac{s^{-\nu}-1}{1-s}\,ds+\nu=\nu\,[1-\gamma-\psi(1-\nu)] .
\end{align}
The last step expands $1/(1-s)$ as a geometric series and uses the series of the digamma function,
\begin{equation}
\psi(\alpha)+\gamma=\sum_{k\ge0}\left(\frac1{k+1}-\frac1{k+\alpha}\right).
\label{eq:psi}
\end{equation}
Therefore $zy=1-\nu z[\ln z+\psi(1-\nu)+2\gamma-1]+o(z)$. With $\nu z=2r$, $\ln z=\ln2r-\ln\nu$ and $e^{-z/2}=1-r/\nu+\dots$,
\begin{equation}
w=1-2r\,[\ln2r+2\gamma-1+h(\nu)]+o(r),\qquad h=\psi(1-\nu)+\frac1{2\nu}-\ln\nu .
\end{equation}
Any solution is a combination of $g$ and $f$. The value at $r=0$ fixes the coefficient of $g$ as 1, and the term linear in $r$, compared with \eqref{eq:gsmall}, fixes that of $f$:
\begin{equation}
w=g-2h(\nu)f .
\label{eq:w}
\end{equation}
For non-integer $\nu>1$ the integral is continued by subtracting the first Taylor terms of $e^{-zt}(1+t)^\nu$ on $0<t<1$ and integrating them as $\int_0^1t^{k-\nu}dt=1/(k+1-\nu)$. The continued $y$ is analytic in $\nu$ and grows at most as a power of $z$, so $w$ still decays, and \eqref{eq:w} persists because both sides are analytic in $\nu$. From \eqref{eq:psi}, $\psi(1-\nu)-\psi(\nu)=\sum_k[1/(k+\nu)-1/(k+1-\nu)]$, the partial-fraction series of $\pi\cot\pi\nu$, so
\begin{equation}
h(\nu)=\pi\cot\pi\nu+s(\nu),\qquad s(\nu)=\psi(\nu)+\frac1{2\nu}-\ln\nu .
\label{eq:h}
\end{equation}
The smooth part is small for $\nu\gtrsim1$ (for $\nu\to0$ it behaves as $-1/2\nu$). From $\psi(\nu+1)=\psi(\nu)+1/\nu$,
\begin{equation}
s(\nu+1)-s(\nu)=\frac1{2\nu}+\frac1{2(\nu+1)}-\ln\!\left(1+\frac1\nu\right)=\frac1{6\nu^3}+O(\nu^{-4}),
\end{equation}
and $s(\infty)=0$ because $\psi$ approaches $\ln\nu$, so summing upward gives $s\simeq-1/(12\nu^2)$. The program tests \eqref{eq:w} in the form \eqref{eq:h} against an independent Whittaker function at four values of $\nu$ on both sides of 1.

Let $u$ be the regular solution inside the well. Its continuation outside is proportional to $\varphi=g-K(E)f$, and continuity of the logarithmic derivative at $R$, $\varphi'u-\varphi u'=0$, gives
\begin{equation}
K(E)=\frac{N}{D},\qquad N=g'u-gu',\qquad D=f'u-fu'\quad(r=R).
\label{eq:K}
\end{equation}
A bound state exists when $\varphi$ is the decaying solution \eqref{eq:w}:
\begin{equation}
2h(\nu)=K(E).
\label{eq:level}
\end{equation}
This is exact. The left side is pure Coulomb physics and has poles at the Bohr levels. The right side holds everything about the well and, as a ratio of entire functions, has no singularity tied to the Bohr levels or to the threshold. At an integer $\nu$ the decaying solution is $f$ itself, so a level sits there only if $D=0$. For the square well $u$ is $f$ evaluated at energy $E+V_0$. The roots of \eqref{eq:level} for the four lowest levels at three depths are tested against the diagonalization with tolerance $10^{-8}(1+|E|)$.

\subsection{The well seen from outside}

The Coulomb-modified scattering length is defined by $1/a_c=K(0)$, so that $\varphi=1-r/a_c$ apart from the Coulomb term in \eqref{eq:gsmall}. Three Wronskian identities describe $K$. In each, $u$ is normalized by $u(R)=\varphi(R)$, so that slopes match too, and $\varphi$ is continued inward to $r=0$ as a pure Coulomb solution.

For the energy dependence, both pairs obey $(y_Ey_0'-y_0y_E')'=y_Ey_0''-y_0y_E''=2E\,y_Ey_0$. For $u$ the bracket vanishes at $r=0$. For $\varphi$ it tends to $\varphi_0'-\varphi_E'\to K(E)-K(0)$, because the logarithms in \eqref{eq:gsmall} cancel and the cross terms are $O(r\ln^2r)$. At $R$ the two brackets are equal, so
\begin{equation}
K(E)-K(0)=-2E\int_0^R(\varphi_E\varphi_0-u_Eu_0)\,dr ,
\label{eq:KE}
\end{equation}
and to first order
\begin{equation}
K=\frac1{a_c}-r_cE+O(E^2),\qquad r_c=2\int_0^R(\varphi_0^2-u_0^2)\,dr .
\label{eq:ere}
\end{equation}
Over $r<R$ the solutions change with $E$ by a relative amount $O(ER^2)$, so for $\varphi_0$ of order one $r_c=O(R)$ and the omitted term is $O(R^3E^2)$. The expansion needs $|E|R^2\ll1$ and $\varphi_0$ of order one; near a zero of $a_c$, where $\varphi_0$ and $r_c$ diverge, it fails, as treated below.

For the depth dependence of the square well take two depths at one energy. Inside, $(u_1u_0'-u_0u_1')'=2(V_0^{(1)}-V_0^{(0)})u_1u_0$. At $R$, $\varphi_1\varphi_0'-\varphi_0\varphi_1'=(K_1-K_0)(gf'-fg')=K_1-K_0$. Hence
\begin{equation}
\frac{\partial K}{\partial V_0}=2\int_0^Ru^2\,dr>0 .
\label{eq:KV}
\end{equation}
Both \eqref{eq:ere} and \eqref{eq:KV} are tested against finite differences of \eqref{eq:K}. For a very weak well $u\to f$, so $N\to-1$, while $D'=f''u-fu''=-2Vfu$ gives $D=-2\int_0^RVfu\,dr$, small and positive for attraction. So $K$ starts at $-\infty$ and rises monotonically with depth to $+\infty$ at the first zero of $D$. The length $a_c$ starts at $0^-$, passes through infinity and returns to $0^+$. The weak limit is the Born value $a_c=D/N\simeq2\int Vr^2dr$, which is $-2V_0R^3/3$ for the square well.

The third identity relates $a_c$ to the length $a_s$ of the well without the Coulomb term, for which $\varphi_s=1-r/a_s$. At $E=0$, both $(\varphi_c\varphi_s'-\varphi_s\varphi_c')'=(2/r)\varphi_c\varphi_s$ and $(u_cu_s'-u_su_c')'=(2/r)u_cu_s$ hold, the potential $V$ cancelling in the second. At a small radius $\epsilon$ the first bracket is $-1/a_s+1/a_c+2\ln2\epsilon+4\gamma$, by \eqref{eq:gsmall}. Equating the brackets at $R$,
\begin{equation}
\frac1{a_c}=\frac1{a_s}-2\ln2\epsilon-4\gamma-\int_\epsilon^R\frac{2\varphi_c\varphi_s}{r}\,dr+\int_0^R\frac{2u_cu_s}{r}\,dr,\qquad\epsilon\to0 .
\end{equation}
This is exact. At fixed $x$ with $a_s/R$ not close to zero, a first pass with the $s$ functions in the integrals gives $1/a_c=1/a_s-2\ln2R+O(1)$. Inserted in $\varphi_c=g-f/a_c$ with \eqref{eq:gsmall}, this cancels the $\ln R$ and leaves $\varphi_c-\varphi_s=-2r\ln(r/R)+O(r)$ on $r<R$. The Coulomb term changes the shape of $u$ inside the well, and its normalization at $R$, by a relative $O(R)$, so replacing the $c$ functions by the $s$ functions costs $O(R)$. With $\int_\epsilon^R2(1-r/a_s)^2r^{-1}dr=2\ln(R/\epsilon)-4R/a_s+R^2/a_s^2$ the $\ln\epsilon$ cancels:
\begin{equation}
\frac1{a_c}=\frac1{a_s}-2\ln2R-4\gamma+\frac{4R}{a_s}-\frac{R^2}{a_s^2}+2\int_0^R\frac{u_s^2}{r}\,dr+O(R).
\label{eq:acas}
\end{equation}
For the square well $u_s\propto\sin(xr/R)$. Matching $(x/R)\cot x=-1/(a_s-R)$ gives $a_s=R(1-\tan x/x)$, and $2\sin^2\theta=1-\cos2\theta$ gives
\begin{equation}
2\int_0^R\frac{u_s^2}{r}dr=\frac{(1-R/a_s)^2}{\sin^2x}\,\mathrm{Cin}(2x),\qquad \mathrm{Cin}(y)=\int_0^y\frac{1-\cos t}{t}dt .
\end{equation}
Equation \eqref{eq:acas} is tested at $R=10^{-5}$ for $x=1$ and $x=2.5$, with an absolute tolerance of $0.01$ on $1/a_c$. When $a_s\sim R$ the relative difference of $a_c$ and $a_s$ is of order $R\ln R$. When $a_s$ is large the difference is qualitative. At the bare binding threshold $x=\pi/2$, $1/a_s=0$ and
\begin{equation}
\frac1{a_c}\simeq L\equiv-2\ln2R-4\gamma+\mathrm{Cin}\,\pi>0 .
\end{equation}
With $\mathrm{Cin}\,\pi=1.64828$, $L=7.1635$ at $R=0.01$ against the exact $7.1306$, and $16.3738$ against $16.3735$ at $R=10^{-4}$. Since $K$ rises with depth, $1/a_c$ has already passed zero at a shallower well, as expected from the extra Coulomb attraction. For $x=\pi/2-\eta$, $\tan x\simeq1/\eta$ and $1/a_s\simeq-\pi\eta/2R$, so $1/a_c=0$ at
\begin{equation}
x^*\simeq\frac\pi2-\frac{2RL}{\pi}.
\label{eq:xstar}
\end{equation}

\subsection{Small scattering length: Deser and Trueman}

If $|K|\gg1$, \eqref{eq:level} can hold at atomic energies only near a pole of $h$. Put $\nu=n+\delta$ and use $\pi\cot\pi\delta=1/\delta-\pi^2\delta/3+\dots$:
\begin{equation}
\frac1\delta=\frac1A-s_n+\left(\frac{\pi^2}3-s_n'\right)\delta+O(\delta^2),\qquad A=\frac2{K},\quad s_n=s(n).
\end{equation}
Inverting, with $\delta\simeq A$ in the small term,
\begin{equation}
\delta=A\left[1+s_nA+\left(s_n^2+s_n'-\tfrac{\pi^2}{3}\right)A^2+\dots\right].
\end{equation}
The energy is $-\tfrac12(n+\delta)^{-2}$, so $\Delta E_n=\delta/n^3-3\delta^2/2n^4+2\delta^3/n^5-\dots$, and collecting powers of $A$,
\begin{equation}
\Delta E_n=\frac A{n^3}\left[1+\left(s_n-\frac3{2n}\right)A+\left(s_n^2+s_n'-\frac{\pi^2}3-\frac{3s_n}n+\frac2{n^2}\right)A^2+\dots\right].
\label{eq:third}
\end{equation}
From \eqref{eq:ere} at $E_n=-1/2n^2$, $A=2a_c/(1+a_cr_c/2n^2)\simeq2a_c(1-a_cr_c/2n^2)$, provided $|a_cr_c|\ll1$. Then
\begin{equation}
\Delta E_n=\frac{2a_c}{n^3}\left[1+2a_cs_n-\frac{3a_c}n-\frac{a_cr_c}{2n^2}+O(a_c^2)\right].
\label{eq:trueman}
\end{equation}
The prefactor is the Deser term and the bracket is Trueman's expansion. For $n=1$, $s_1=\tfrac12-\gamma$ and the coefficient of $a_c$ is $2s_1-3=-2-2\gamma=-3.15443$. For $a_c\sim R$ the range term is $O(R^2)$, formally of the same order as the omitted $a_c^2$ term, whose coefficient is four times the last parenthesis of \eqref{eq:third}.

The number left open by dimensions follows from the weak limit. First-order perturbation theory gives $-V_0(4\pi R^3/3)|\psi_n(0)|^2$, while $2a_c/n^3$ with the Born length is $-4V_0R^3/3n^3$. The two agree for $|\psi_n(0)|^2=1/\pi n^3$, a value the program also tests on its eigenvectors, so the Deser term is $2\pi a_c|\psi_n(0)|^2$. In ordinary units
\begin{equation}
\Delta E_n\simeq\frac{2\pi\hbar^2}{m}\,a_c\,|\psi_n(0)|^2,\qquad\frac{\Delta E_n}{|E_n|}\simeq\frac{4a_c}{n\,a_B}.
\end{equation}
The formula sums the well to all orders through $a_c$ and is first order only in $a_c/a_B$. The nuclear-size shift is its Born limit. For a charge density $\rho$, $\nabla^2V=4\pi(\rho-\delta^3)$, Green's theorem with $\nabla^2r^2=6$ gives $\int V\,d^3r=(2\pi/3)\langle r^2\rangle$, so $a_c\simeq\langle r^2\rangle/3$ and $\Delta E_n\simeq2\langle r^2\rangle/3n^3$. Since $\delta\simeq2a_c$ does not depend on $n$, the shift is the same fraction $2a_c$ of the slope $dE/d\nu=1/n^3$, which is the level spacing for large $n$, all the way up the series, and the condition $|a_c|\ll1$ is uniform in $n$.

This part has derived the exact level condition \eqref{eq:level}, related the Coulomb-modified scattering length $a_c$ to the bare length $a_s$, and obtained the Deser and Trueman shifts for small $a_c$. What remains is the rearrangement of the whole spectrum as $a_c$ passes through infinity, the case where $a_c$ vanishes, and the numerical example with its practical consequences.

Numbers in the example were calculated in double precision.
